# Direct ion flux at the floor centre of trenches and holes: a program that tests the result

```python
# Result under test: direct ion flux at the floor centre of a deep feature,
# relative to an open flat surface, for Gaussian projected ion angles:
#   long trench    F_t = erf(1 / (2 sqrt(2) A s))
#   circular hole  F_h = 1 - exp(-1 / (8 A^2 s^2))
# A = depth / width (or diameter), s = standard deviation of each projected
# angle in radian. Lengths in nm, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

rng = np.random.default_rng(12345)


def trench_flux(aspect, sigma):
    return erf(1 / (2 * np.sqrt(2) * aspect * sigma))


def hole_flux(aspect, sigma):
    return 1 - np.exp(-1 / (8 * aspect**2 * sigma**2))


def rectangle_flux(aspect, sigma, length_over_width):
    return trench_flux(aspect, sigma) * trench_flux(aspect / length_over_width, sigma)


# Rough typical values for deep chlorine-plasma etching of InP
width = 200.0                # nm, trench width or hole diameter
depth = 4000.0               # nm, mask included
ion_energy = 200.0           # eV at the wafer
ion_temperature = 0.25       # eV, transverse
pressure_mtorr = 5.0
gas_temperature = 450.0      # K
cross_section = 1.0          # nm^2, ion-neutral
sheath_mm = 1.0
ion_current = 5.0            # mA/cm^2
carrier_density = 1e18       # cm^-3, n-type InP
mobility = 2000.0            # cm^2/Vs
permittivity = 12.5          # static, relative, InP

half = width / 2
aspect = depth / width
sigma = np.sqrt(ion_temperature / (2 * ion_energy))
F_t = trench_flux(aspect, sigma)
F_h = hole_flux(aspect, sigma)

# Angular width from sampled velocities: thermal transverse motion, and a
# spread of entrance energies added to the sheath acceleration
samples = 2_000_000
v_side = rng.normal(0, np.sqrt(ion_temperature), samples)
energy = ion_energy - ion_temperature + rng.exponential(ion_temperature, samples)
sampled_sigma = np.std(np.arctan(v_side / np.sqrt(2 * energy)))
assert abs(sampled_sigma / sigma - 1) < 0.005


# Fluxes from their definition, with exact tangents and no small-angle step
def gauss(angle):
    return np.exp(-angle**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


edge_slope = half / depth
edge_angle = np.arctan(edge_slope)
exact_t = quad(gauss, -edge_angle, edge_angle)[0]


def hole_slice(angle):
    room = np.sqrt(max(edge_slope**2 - np.tan(angle)**2, 0.0))
    limit = np.arctan(room)
    return gauss(angle) * quad(gauss, -limit, limit)[0]


exact_h = quad(hole_slice, -edge_angle, edge_angle)[0]
assert abs(exact_t - F_t) < 5e-4
assert abs(exact_h - F_h) < 5e-4

# Forward Monte Carlo from the mouth; transverse unit is the half width
shift = np.tan(rng.normal(0, sigma, (samples, 2))) * depth / half
inside_square = np.mean((abs(shift[:, 0]) < 1) & (abs(shift[:, 1]) < 1))
inside_long = np.mean((abs(shift[:, 0]) < 1) & (abs(shift[:, 1]) < 3))
F_square = rectangle_flux(aspect, sigma, 1)
F_long = rectangle_flux(aspect, sigma, 3)
assert abs(inside_square - F_square) < 0.003
assert abs(inside_long - F_long) < 0.003
assert F_h < F_square < F_t

# Trench: unfold specular reflections, count ions near the floor centre
landing = rng.uniform(-1, 1, samples) + shift[:, 0]
cell = np.round(landing / 2)
strip = 0.1
central = abs(landing - 2 * cell) < strip
trench_bounces = abs(cell[central])
trench_norm = samples * strip
mc_t = np.sum(trench_bounces == 0) / trench_norm
mc_t_half = np.sum(0.5**trench_bounces) / trench_norm
mc_t_all = trench_bounces.size / trench_norm

# Hole: follow every bounce on the cylinder
radius = np.sqrt(rng.uniform(0, 1, samples))
azimuth = rng.uniform(0, 2 * np.pi, samples)
place = np.column_stack((radius * np.cos(azimuth), radius * np.sin(azimuth)))
remaining = shift.copy()
bounces = np.zeros(samples)
active = np.arange(samples)
for _ in range(30):
    if active.size == 0:
        break
    q, u = place[active], remaining[active]
    uu = np.sum(u * u, axis=1)
    qu = np.sum(q * u, axis=1)
    gap = np.minimum(np.sum(q * q, axis=1) - 1, 0)
    fraction = (-qu + np.sqrt(qu**2 - uu * gap)) / uu
    lands = fraction >= 1
    place[active[lands]] = q[lands] + u[lands]
    hit = ~lands
    active = active[hit]
    f = fraction[hit, None]
    wall = q[hit] + f * u[hit]
    normal = wall / np.linalg.norm(wall, axis=1)[:, None]
    along = np.sum(u[hit] * normal, axis=1)[:, None]
    place[active] = normal
    remaining[active] = (1 - f) * (u[hit] - 2 * along * normal)
    bounces[active] += 1
disc = 0.2
central = np.sum(place**2, axis=1) < disc**2
hole_bounces = bounces[central]
hole_norm = samples * disc**2
mc_h = np.sum(hole_bounces == 0) / hole_norm
mc_h_half = np.sum(0.5**hole_bounces) / hole_norm
mc_h_all = hole_bounces.size / hole_norm


def with_reflection(direct_flux, reflectivity):
    # Cumulative flux out to slope (2n+1)*half/depth equals the direct flux
    # of a feature whose aspect ratio is smaller by the factor 2n+1
    total, previous = 0.0, 0.0
    for n in range(12):
        cumulative = direct_flux(aspect / (2 * n + 1), sigma)
        total += reflectivity**n * (cumulative - previous)
        previous = cumulative
    return total


half_t = with_reflection(trench_flux, 0.5)
half_h = with_reflection(hole_flux, 0.5)
full_t = with_reflection(trench_flux, 1.0)
full_h = with_reflection(hole_flux, 1.0)
# Tolerances cover counting noise and the finite size of the central region
assert abs(mc_t - F_t) < 0.01 and abs(mc_h - F_h) < 0.015
assert abs(mc_t_half - half_t) < 0.015 and abs(mc_h_half - half_h) < 0.02
assert abs(mc_t_all - full_t) < 0.015 and abs(mc_h_all - full_h) < 0.025

# Deep-feature limits
deep = 400.0
limit_t = 1 / (np.sqrt(2 * np.pi) * deep * sigma)
limit_h = 1 / (8 * deep**2 * sigma**2)
assert abs(trench_flux(deep, sigma) / limit_t - 1) < 0.01
assert abs(hole_flux(deep, sigma) / limit_h - 1) < 0.01

# Curved paths in the trench, traced upward from the floor centre. Phase-space
# density is conserved, so each floor slope carries the weight of its mouth slope.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
image_strength = coulomb / 4 * (permittivity - 1) / (permittivity + 1)


def traced_trench_flux(image, volts, contact):
    count = 6000
    spacing = 12 * sigma / count
    start = -6 * sigma + spacing * (np.arange(count) + 0.5)
    x, v = np.zeros(count), start.copy()
    step = 1.0

    def bend(pos):
        force = volts / width + 0 * pos
        if image:
            force = force + image * (1 / (half - pos)**2 - 1 / (half + pos)**2)
        return force / (2 * ion_energy)

    acceleration = bend(x)
    for _ in range(int(round(depth / step))):
        x = x + step * v + 0.5 * step**2 * acceleration
        keep = abs(x) < half - contact
        if not keep.all():
            x, v, start = x[keep], v[keep], start[keep]
            acceleration = acceleration[keep]
        new = bend(x)
        v = v + 0.5 * step * (acceleration + new)
        acceleration = new
    work = volts * x / width
    if image:
        work = work + image * (1 / (half - x) + 1 / (half + x) - 2 / half)
    energy_error = np.max(abs(ion_energy * (v**2 - start**2) - work))
    assert energy_error < 0.02
    return np.sum(gauss(v)) * spacing


def charged_trench_flux(volts):
    offset = volts * depth**2 / (4 * ion_energy * width)
    scale = np.sqrt(2) * sigma * depth
    return 0.5 * (erf((half + offset) / scale) + erf((half - offset) / scale))


for volts in (0.0, 0.1, 1.0):
    traced = traced_trench_flux(0.0, volts, 0.0)
    assert abs(traced - charged_trench_flux(volts)) < 1.5e-3
image_t = traced_trench_flux(image_strength, 0.0, 0.5)
assert image_t < F_t
half_width_volts = 2 * ion_energy * width**2 / depth**2

# Collisions: exponential survival against a product over thin slabs
pressure_pa = pressure_mtorr * 1e-3 * const.torr
gas_density = pressure_pa / (const.k * gas_temperature)
free_path_mm = 1e3 / (gas_density * cross_section * 1e-18)
collided = 1 - np.exp(-sheath_mm / free_path_mm)
slabs = 10000
slab_loss = 1 - np.prod(np.full(slabs, 1 - sheath_mm / slabs / free_path_mm))
assert abs(slab_loss - collided) < 1e-5
feature_collided = -np.expm1(-depth * 1e-6 / free_path_mm)

# Ohmic voltage over one feature depth in the doped semiconductor
conductivity = const.e * carrier_density * mobility           # S/cm
ohmic_volts = ion_current * 1e-3 * depth * 1e-7 / conductivity

print(f"opening width or diameter: {width:.0f} nm")
print(f"depth: {depth:.0f} nm")
print(f"aspect ratio: {aspect:.1f}")
print(f"ion energy: {ion_energy:.0f} eV")
print(f"transverse ion temperature: {ion_temperature:.2f} eV")
print(f"same temperature: {ion_temperature * const.e / const.k:.0f} K")
print(f"projected-angle deviation, formula: {sigma:.5f} rad")
print(f"projected-angle deviation, sampled: {sampled_sigma:.5f} rad")
print(f"same deviation: {np.degrees(sigma):.3f} degree")
print(f"acceptance half-angle: {edge_angle:.6f} rad")
print(f"trench direct flux, formula: {F_t:.5f} (relative)")
print(f"trench direct flux, exact tangent: {exact_t:.5f} (relative)")
print(f"trench direct flux, Monte Carlo: {mc_t:.3f} (relative)")
print(f"hole direct flux, formula: {F_h:.5f} (relative)")
print(f"hole direct flux, exact tangent: {exact_h:.5f} (relative)")
print(f"hole direct flux, Monte Carlo: {mc_h:.3f} (relative)")
print(f"hole/trench flux ratio: {F_h / F_t:.3f}")
print(f"square-hole direct flux: {F_square:.4f} (relative)")
print(f"rectangle, length 3 widths: {F_long:.4f} (relative)")
for a in (5, 10, 20, 40, 80):
    print(f"aspect {a}: trench {trench_flux(a, sigma):.4f}, "
          f"hole {hole_flux(a, sigma):.4f} (relative)")
print(f"reflectivity 0.5, trench total: {half_t:.3f}, MC {mc_t_half:.3f}")
print(f"reflectivity 0.5, hole total: {half_h:.3f}, MC {mc_h_half:.3f}")
print(f"reflectivity 1, trench total: {full_t:.3f}, MC {mc_t_all:.3f}")
print(f"reflectivity 1, hole total: {full_h:.3f}, MC {mc_h_all:.3f}")
print(f"gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"ion-neutral cross-section: {cross_section:.1f} nm^2")
print(f"ion mean free path: {free_path_mm:.2f} mm")
print(f"sheath thickness: {sheath_mm:.1f} mm")
print(f"fraction collided in sheath: {collided:.3f}")
print(f"trench flux if all collided ions are lost: {F_t * (1 - collided):.3f}")
print(f"hole flux if all collided ions are lost: {F_h * (1 - collided):.3f}")
print(f"fraction collided inside feature: {feature_collided:.1e}")
print(f"voltage shifting landing by half a width: {half_width_volts:.2f} V")
print(f"trench flux with 0.1 V across it: {charged_trench_flux(0.1):.4f}")
print(f"trench flux with 1 V across it: {charged_trench_flux(1.0):.4f}")
print(f"ion current density: {ion_current:.1f} mA/cm^2")
print(f"InP carrier density: {carrier_density:.1e} cm^-3")
print(f"InP electron mobility: {mobility:.0f} cm^2/Vs")
print(f"InP conductivity: {conductivity:.0f} S/cm")
print(f"ohmic voltage over the depth: {ohmic_volts:.1e} V")
print(f"InP relative permittivity: {permittivity:.1f}")
print(f"trench flux with image attraction: {image_t:.3f} (relative)")
print("all good")
```

Running it gives:

```
opening width or diameter: 200 nm
depth: 4000 nm
aspect ratio: 20.0
ion energy: 200 eV
transverse ion temperature: 0.25 eV
same temperature: 2901 K
projected-angle deviation, formula: 0.02500 rad
projected-angle deviation, sampled: 0.02498 rad
same deviation: 1.432 degree
acceptance half-angle: 0.024995 rad
trench direct flux, formula: 0.68269 (relative)
trench direct flux, exact tangent: 0.68259 (relative)
trench direct flux, Monte Carlo: 0.680 (relative)
hole direct flux, formula: 0.39347 (relative)
hole direct flux, exact tangent: 0.39337 (relative)
hole direct flux, Monte Carlo: 0.386 (relative)
hole/trench flux ratio: 0.576
square-hole direct flux: 0.4661 (relative)
rectangle, length 3 widths: 0.6808 (relative)
aspect 5: trench 0.9999, hole 0.9997 (relative)
aspect 10: trench 0.9545, hole 0.8647 (relative)
aspect 20: trench 0.6827, hole 0.3935 (relative)
aspect 40: trench 0.3829, hole 0.1175 (relative)
aspect 80: trench 0.1974, hole 0.0308 (relative)
reflectivity 0.5, trench total: 0.841, MC 0.839
reflectivity 0.5, hole total: 0.694, MC 0.688
reflectivity 1, trench total: 1.000, MC 0.999
reflectivity 1, hole total: 1.000, MC 0.996
gas pressure: 5.0 mTorr
gas temperature: 450 K
ion-neutral cross-section: 1.0 nm^2
ion mean free path: 9.32 mm
sheath thickness: 1.0 mm
fraction collided in sheath: 0.102
trench flux if all collided ions are lost: 0.613
hole flux if all collided ions are lost: 0.353
fraction collided inside feature: 4.3e-04
voltage shifting landing by half a width: 1.00 V
trench flux with 0.1 V across it: 0.6803
trench flux with 1 V across it: 0.4772
ion current density: 5.0 mA/cm^2
InP carrier density: 1.0e+18 cm^-3
InP electron mobility: 2000 cm^2/Vs
InP conductivity: 320 S/cm
ohmic voltage over the depth: 6.2e-09 V
InP relative permittivity: 12.5
trench flux with image attraction: 0.645 (relative)
all good
```
